# Tracking Complex Bands and Finding Their Branch Points with Left-Right Eigenvectors

A leakage estimate for a gate dielectric needs a tunnelling mass, and someone has to decide where it comes from. Take a 2.5 nm film with electrons entering 1.5 eV below its conduction edge. In the model used below, the mass at that edge is $1.10\,m_0$ and gives a decay constant $\kappa=6.58$ nm$^{-1}$. The slowest-decaying state at the injection energy has $\kappa=3.21$ nm$^{-1}$. The exponents $2\kappa d$ are 32.9 and 16.0, so the factors $e^{-2\kappa d}$ differ by about $2\times10^7$. The edge and the tunnelling state have different orbital character. One solution at each of the two energies is enough to show this. To see how one character gives way to the other, one follows each complex-band branch through the gap, and must know where following it ceases to have a meaning.

## The model and the first attempt

Layers of period $a$ carry three orbitals, ordered s, p, d. With $q=ka$ and $\lambda=e^{iq}$, the Bloch Hamiltonian is

$$H(\lambda)=H_0+\lambda H_1+\lambda^{-1}H_1^T,$$

$$H_0=\begin{pmatrix}\epsilon_s&0&w\\0&\epsilon_p&0\\w&0&\epsilon_d\end{pmatrix},\qquad H_1=\begin{pmatrix}t_s&\gamma&0\\-\gamma&t_p&0\\0&0&t_d\end{pmatrix}.$$

The parameters are round: $a=0.26$ nm; site energies 11.2, $-0.6$ and 6.8 eV; hops $-1.5$, 0.3 and $-0.5$ eV; $\gamma=1.8$ eV and $w=0.15$ eV. They give a light s–p channel and a heavy d channel.

In a tunnelling problem $E$ is given and $\lambda$ is sought. Multiplying $[H(\lambda)-E]u=0$ by $\lambda$ gives a quadratic eigenproblem, made linear by $z=(u,\lambda u)$:

$$Az=\lambda Bz,\quad A=\begin{pmatrix}0&1\\-H_1^T&E-H_0\end{pmatrix},\quad B=\begin{pmatrix}1&0\\0&H_1\end{pmatrix}.$$

The first row is an identity. The second reads $-H_1^Tu+\lambda(E-H_0)u=\lambda^2H_1u$, which is the quadratic equation. There are six solutions, since $H_1$ is invertible here. A singular $H_1$ would turn some of them into infinite and zero eigenvalues, to be removed first.

The simplest bookkeeping solves this at each grid energy and sorts by $|\lambda|$. It fails between the grid energies 3.79 and 3.84 eV: at 3.83 eV two branches exchange their order of decay. For $w=0$ the d branch obeys $\cos q=(\epsilon_d-E)/(2|t_d|)$, which is positive in the gap, so its $\lambda$ is positive. The s–p channel supplies a second fast-decaying branch with negative $\lambda$. The two can have equal $|\lambda|$ while being quite different states, and sorting then joins half of one to half of the other.

## Which vectors to compare

Comparing eigenvectors is the natural repair, but the right vectors of this non-Hermitian problem are not orthogonal. Left vectors, defined by $y^\dagger A=\lambda y^\dagger B$, supply what is missing. Evaluating $y_i^\dagger Az_j$ once from each side gives

$$(\lambda_i-\lambda_j)\,y_i^\dagger Bz_j=0,$$

so $y_i^\dagger Bz_j=0$ for different eigenvalues. The diagonal element is the normalisation $N=y^\dagger Bz$.

To write $N$ in orbital space, let $y=(p,v)$. The first column of the left equation gives $-v^\dagger H_1^T=\lambda p^\dagger$. Therefore

$$N=p^\dagger u+\lambda v^\dagger H_1u=v^\dagger(\lambda H_1-\lambda^{-1}H_1^T)u.$$

The second column, with $p$ eliminated, gives $v^\dagger[H(\lambda)-E]=0$. So $v$ is the left vector of $H(\lambda)$, and a second normalisation, $S=v^\dagger u$, is just as natural. The statement that a branch point occurs where "the normalisation vanishes" is incomplete until one says which is meant.

Differentiate $Az=\lambda Bz$ with respect to $E$ and multiply by $y^\dagger$. The terms in $dz/dE$ cancel by the left equation. Since $dA/dE$ has a unit block at lower right and zeros elsewhere, $y^\dagger(dA/dE)z=v^\dagger\lambda u=\lambda S$, and

$$\frac{d\lambda}{dE}=\frac{\lambda S}{N},\qquad \frac{dE}{dq}=\frac{iN}{S},$$

the second form following from $d\lambda=i\lambda\,dq$.

## What each zero means

Suppose $N=0$ at an eigenvalue $\lambda_0$ with one right vector $z_0$ and one left vector $y$. Then $Bz_0$ is orthogonal to $y$, so it lies in the range of $A-\lambda_0B$, and a vector $g$ exists with $(A-\lambda_0B)g=Bz_0$. This is a Jordan chain: two eigenvalues have merged and share one eigenvector. Conversely, multiplying the chain equation by $y^\dagger$ gives $N=0$.

Move the energy by $\varepsilon$ and write $\lambda=\lambda_0+\mu$, $z=z_0+\mu g+z_2$, with $z_2$ of order $\mu^2\sim\varepsilon$. The terms of that order are

$$\varepsilon\frac{dA}{dE}z_0+(A-\lambda_0B)z_2=\mu^2Bg.$$

Multiplication by $y^\dagger$ removes $z_2$ and leaves

$$\mu=\pm\sqrt{\frac{\varepsilon\lambda_0S}{y^\dagger Bg}}.$$

For a chain of length two the denominator is nonzero. If also $S\ne0$, $\lambda(E)$ has a square-root branch point. From $d\mu/d\varepsilon=\mu/2\varepsilon$ and $d\lambda/dE=\lambda S/N$ it follows that $N\simeq2\lambda_0S\varepsilon/\mu$, which vanishes as $\sqrt\varepsilon$. Near the conduction edge, the scaled measure $|N|/(\|y\|\,\|Bz\|)$ follows the power 0.4999 between distances of 0.1 and 0.4 meV.

If instead $S=0$ and $N\ne0$, then $d\lambda/dE=0$. The branch is smooth in energy but has a stationary decay constant. Generically $q-q_0\propto(E-E_0)^2$, so the inverse function $E(q)$ has the square root. In the example this is the point of largest decay of the leading branch in the gap, at $E=3.628$ eV with $\kappa=3.247$ nm$^{-1}$. The scaled $|N|$ there is 0.93. A small circuit around this energy exchanges no labels, while a small circuit around the corresponding $k$ exchanges two energies. An energy-grid tracker must pass this point without alarm; one that monitors $S$ would stop at the wrong place.

## An overlap free of arbitrary scales

The product $y_i(E)^\dagger Bz_j(E')$ still depends on the arbitrary lengths and phases of both vectors. Spectral projectors do not:

$$\Pi_i=\frac{z_iy_i^\dagger B}{N_i},\qquad P_{ij}=\mathrm{tr}\,[\Pi_i(E)\Pi_j(E')]=\frac{(y_i^\dagger Bz'_j)(y_j'^{\dagger}Bz_i)}{N_iN'_j}.$$

Primes denote quantities at $E'$. Away from branch points the projectors at $E'$ sum to the identity and each $\Pi_i$ has unit trace, so every row of $P$ sums to one. An off-diagonal element contains two factors, each of first order in the step. Hence $P_{ij}=\delta_{ij}+O((E'-E)^2)$, and labels can be assigned by maximising the sum of $\mathrm{Re}\,P$ over one-to-one pairings.

To learn when this assignment can be trusted, keep two branches. Assume that they span a fixed two-dimensional space over the step, in which $B^{-1}A$ is linear in $E$. Let $D(E)$ be its traceless part. A traceless $2\times2$ matrix satisfies $D^2=s^2\,1$, with $s^2=c(E-e_1)(E-e_2)$ quadratic in $E$; $e_1$ and $e_2$ are the branch points. The projectors are $\frac12(1\pm D/s)$, so for the same sign at both energies

$$P=\frac12+\frac{\mathrm{tr}[D(E)D(E')]}{4ss'}.$$

Half the trace is symmetric, linear in each energy, and equals $s^2$ when $E'=E$. This fixes it:

$$\tfrac12\mathrm{tr}[DD']=\tfrac c2\left[(E-e_1)(E'-e_2)+(E-e_2)(E'-e_1)\right].$$

Dividing by $ss'$ gives

$$P=\frac12+\frac14\left(r+\frac1r\right),\qquad r^2=\frac{(E'-e_1)(E-e_2)}{(E'-e_2)(E-e_1)}.$$

The competing candidate has $s'\to-s'$, hence $r\to-r$. Since $\mathrm{Re}(r+1/r)=(1+|r|^{-2})\,\mathrm{Re}\,r$, the larger $\mathrm{Re}\,P$ belongs to the root with $\mathrm{Re}\,r>0$.

When $e_2$ is far away, $r^2=(E'-e_1)/(E-e_1)$. On one side of the conduction edge, at distances of 1 and 4 meV, $r=2$ and $P=1.125$; the six-branch calculation gives 1.1247. The value exceeds one because $P$ is not a probability.

## The tie, and how to pass it

If a real branch point lies between $E$ and $E'$, then $r^2<0$ and $r=i\rho$ with $\rho$ real. Now $r+1/r=i(\rho-1/\rho)$, and both candidates have $\mathrm{Re}\,P=\frac12$. No refinement of the real grid can break this tie. Across the conduction edge the six-branch calculation gives 0.50000 for both. Their equality there does not rest on the two-branch approximation. The matrices are real, so the decaying state has a real projector, the two propagating states have conjugate projectors, and the two overlaps are complex conjugates.

This supplies the step control. A step is accepted if every matched element obeys $|P-1|<0.3$ and is halved otherwise. In the two-branch regime an interval containing one real branch point has $|P-1|\ge\frac12$ and is never accepted. Halving stops once the step is below 1 meV.

A short interval may also be rejected because a branch point lies just outside it, so a separate criterion is needed. For the two closest eigenvalues form

$$F(E)=\left(\frac{dE}{dq}\right)_1\left(\frac{dE}{dq}\right)_2=-\frac{N_1N_2}{S_1S_2}.$$

Each factor behaves as $\pm\sqrt\varepsilon$. Their product is unchanged when the branches are exchanged, so it is single-valued and has a simple zero. It is also real for real $E$. Hermiticity gives $E(q^*)=E(q)^*$ and reality gives $E(-q^*)=E(q)^*$; one of these maps the coalescing pair onto itself when $\lambda_0$ is real or of unit modulus, as in all the real-energy cases below. A sign change brackets the branch point and a root finder locates it. The bracket must not contain a zero of $S$, which is a pole of $F$.

At a symmetric band edge, $E=E_b+\hbar^2q^2/(2ma^2)$. The two velocities are $\pm\hbar^2q/(ma^2)$, so

$$F=-\frac{\hbar^4q^2}{m^2a^4}=-\frac{2\hbar^2}{ma^2}(E-E_b).$$

The slope gives the edge mass: $-0.30\,m_0$ at the valence edge, negative because it is a maximum, and $1.10\,m_0$ at the conduction edge.

Continuation past the point needs a physical choice of side. For $\mathrm{Im}\,E>0$ no solution has $|\lambda|=1$, because real $q$ makes $H$ Hermitian and its energies real. A detour through the upper half-plane therefore cannot move a label between $|\lambda|<1$ and $|\lambda|>1$. On returning to the real axis, a propagating state had $\delta q=i\eta/(dE/dq)$ at $E+i\eta$; it belonged to the decaying set if $dE/dq>0$. Decaying waves thus continue into forward-moving ones, the set needed for outgoing boundary conditions. At all 259 grid energies the same three labels formed this set. A detour below the axis would select backward-moving waves.

## Branch points that are not band edges

From $-1.9$ to 11 eV the procedure finds eight real branch points. The last column counts the labels moved by one circuit.

| $E$ (eV) | $\lvert\lambda\rvert$ | phase of $\lambda$ / $\pi$ | labels |
|---|---|---|---|
| −1.646 | 1 | 0.566 | 4 |
| −1.200 | 1 | 1 | 2 |
| 0.000 | 1 | 0 | 2 |
| 5.791 | 1 | 0 | 2 |
| 7.796 | 1 | 1 | 2 |
| 8.209 | 1 | 0 | 2 |
| 10.196 | 0.147 | 1 | 4 |
| 10.506 | 0.141 | 1 | 4 |

They can be compared with the secular equation. With $x=\cos q$, the product of the two s–p elements is $-\gamma^2(\lambda-\lambda^{-1})^2=4\gamma^2(1-x^2)$. Writing $h_j=\epsilon_j+2t_jx-E$,

$$h_sh_ph_d-4\gamma^2(1-x^2)h_d-w^2h_p=0.$$

Edges at $q=0$ or $\pi$ follow from $x=\pm1$; other branch points require a double root in $x$. The largest difference from these independently computed energies is $5\times10^{-15}$ eV, which measures numerical agreement within the model.

One edge can be checked by hand. At $x=1$ the s and d levels are 8.2 and 5.8 eV, coupled by $w$:

$$E=7.0\pm\sqrt{1.2^2+0.15^2}=7.0\pm1.2093\ \text{eV},$$

giving 5.791 and 8.209 eV. The first row of the table is an extremum at general $k$; the states at $k$ and $-k$ coalesce in separate pairs, so four labels move. The last two rows have $|\lambda|$ well below one: two decaying branches merge with each other there, and their two growing partners merge separately, although no band edge is present. A search for edges of the real band structure would miss them.

## Branch points just off the real axis

Just below the conduction edge the light and heavy branches approach each other. $N$ does not vanish on the real axis there; its zeros lie at the complex energies $5.485\pm0.104i$ eV. Call them $E_x\pm i\Gamma$ and take a real step $h$ centred on $E_x$. The two-branch formula becomes

$$r^2=\left(\frac{h/2-i\Gamma}{h/2+i\Gamma}\right)^2,\qquad r=\frac{i\Gamma-h/2}{i\Gamma+h/2},$$

with the sign chosen so that $r\to1$ as $h\to0$. Since $|r|=1$, $r+1/r=2\,\mathrm{Re}\,r$, and the continuous branch has

$$P=\frac12\left(1+\frac{\Gamma^2-h^2/4}{\Gamma^2+h^2/4}\right)=\frac1{1+(h/2\Gamma)^2}.$$

With $w$ reduced to 0.03 eV, so that two branches dominate, steps $h=\Gamma,2\Gamma,3\Gamma$ give 0.800, 0.500 and 0.308, as the formula predicts to within 0.001. Above $h=2\Gamma$ the larger overlap belongs to the other branch: the tracker follows orbital character instead of the continuous function $\lambda(E)$.

The acceptance rule does not prevent this. The wrong candidate has $1-P$, which exceeds 0.7 when $(h/2\Gamma)^2>7/3$, or $h>3.06\Gamma$. For $w=0.15$ eV that is about 0.32 eV, and centred steps from this length to about 0.54 eV are accepted without a warning. Longer centred steps come close to the conduction edge and are rejected, but off-centre steps that end further from the edge are wrongly accepted at greater lengths still, for example from 4.94 to 5.73 eV. The initial grid must therefore be finer than 0.32 eV. Inside the gap, steps up to 0.20 eV, slightly below $2\Gamma$, are matched correctly even without halving, and the 0.05 eV grid meets that stricter limit: the formula gives $P=0.95$ for a centred step.

Continuity does not preserve character either. The d weight of the slowest-decaying branch rises from 0.175 at 5.20 eV to 0.995 at 5.75 eV. In the limit $w\to0$ the two complex points meet on the axis, and an ordinary crossing of independent branches remains.

## The mass for the film

The injection energy is $5.791-1.5=4.291$ eV above the valence edge. The three decaying branches have $\kappa=3.21$, 6.04 and 6.86 nm$^{-1}$. The first is the light s–p branch. The second is the d branch, since for $w=0$ its cosine is $(6.8-4.291)/1.0=2.51$ and $\mathrm{arccosh}(2.51)/0.26=6.0$ nm$^{-1}$. With $\hbar^2/m_0=0.0762$ eV nm$^2$, the mass that reproduces the leading decay is

$$m_t=\frac{\hbar^2\kappa^2}{2\phi}=\frac{0.0762\times3.21^2}{2\times1.5}\,m_0=0.26\,m_0.$$

Here $\phi=1.5$ eV is the barrier height. The exponent is $2\times3.21\times2.5=16.0$ and its exponential is $1.1\times10^{-7}$. For equal interface amplitudes the second branch alone transmits $7\times10^{-7}$ of the first. The ratio of amplitudes is the square root of this, $8\times10^{-4}$, so interference between the two can change the total by up to about 0.2%. In this model the d edge sets the barrier height while the s–p branch carries the tunnelling.

This mass fits one value of $\kappa$, not its energy dependence. A single parabola has $d\kappa/dE=-\kappa/2\phi=-1.07$ nm$^{-1}$eV$^{-1}$; the complex band has $-0.11$, because the injection energy lies near the stationary point at 3.63 eV. A barrier lowered by 0.10 eV changes the exponent by about $-0.5$ in the parabola and by $-0.06$ in the complex band.

That lowering is the image energy at the centre of the film between ideal metal plates, $e^2\ln2/(4\pi\epsilon_0\epsilon d)$, for an assumed fast permittivity of 4. It is the smallest lowering in the film: the classical image energy grows towards the plates, so the change of $-0.06$ understates the image effect. Integrating the classical profile across the film, with $\kappa=0$ wherever the lowered edge falls below the injection energy, changes the exponent by about $-1.0$. Other neglected effects were sized one at a time, with the rest held fixed:

- A field of 2 MV/cm, 0.4 of a rough breakdown field of 5 MV/cm, changes the exponent by $-0.18$ when the local $\kappa$ is integrated across the film.
- Thermal energy at 300 K changes it by $-0.015$.
- Thermal transverse momentum, for an in-plane mass of $0.19\,m_0$ and an isotropic barrier, changes it by $+0.10$.

None of these approaches the difference of 17 between the edge mass and the tunnelling branch.

The gap and offset are in the rough range of hafnium oxide on silicon, but this chain is not its computed band structure. A rough range for masses fitted to leakage in such films is 0.1–0.2 $m_0$, so 0.26 is somewhat high. At fixed barrier and thickness, $0.15\,m_0$ would lower the exponent to $16.0\sqrt{0.15/0.26}\approx12$ and raise transmission by about fifty. Real stacks also break the assumption of one uniform film. Half a nanometre of interfacial silicon dioxide, with a rough barrier of 3 eV and mass of $0.4\,m_0$, adds $2\times0.5\sqrt{2\times0.4\times3/0.0762}\approx5.6$ to the exponent, a reduction by a few hundred. Traps and phonons open other paths, and interface matching and silicon valleys away from zero transverse momentum change the coupling; none of these is estimated here. Deriving a mass for a real stack from band structure, instead of fitting it to measured leakage, requires the complex bands of that material at the transverse momenta of the injected electrons. The main computed values are in the numerical output.

## Calculated quantities

```
period 0.26 nm; s: 11.2, -1.5; p: -0.6, 0.3; d: 6.8, -0.5 eV (site, hop)
s-p hop 1.8 eV; s-d on-site coupling 0.15 eV
grid: 259 energies, -1.913 to 10.987 eV, step 0.05 eV
real branch points: E (eV), |lam|, |phase|/pi, labels exchanged
   -1.645531  1.0000  0.5656  4
   -1.200000  1.0000  1.0000  2
   -0.000000  1.0000  0.0000  2
    5.790661  1.0000  0.0000  2
    7.796486  1.0000  1.0000  2
    8.209339  1.0000  0.0000  2
   10.196203  0.1469  1.0000  4
   10.505868  0.1406  1.0000  4
largest location error against edges/discriminant: 5.3e-15 eV
largest label error in cos(ka) against continued roots: 8.4e-15
exponent of normalisation near conduction edge: 0.4999
P, same side, distances 1 and 4 meV: 1.1247
Re P across conduction edge, two candidates: 0.50000 0.50000
gap 5.7907 eV; edge masses: valence -0.2996, conduction 1.0997 m0
complex branch point in gap: 5.48461 +- 0.10383 i eV
  labels exchanged 4; step limit 2*Gamma = 0.2077 eV
weak coupling 0.03 eV: Gamma = 0.02077 eV
  P of continuous branch at h/Gamma = 1, 2, 3: 0.8001 0.5002 0.3079
d weight of slowest-decaying branch at 5.20, 5.75 eV: 0.175 0.995
largest decay (S = 0): E = 3.62821 eV, kappa = 3.2470 1/nm
  scaled |N| there 0.9275; exchanged: 0 in E circuit, 2 in k circuit
decay-rate order changes in gap near 3.81 eV
film 2.5 nm, injection 1.5 eV below edge: E = 4.2907 eV
  decay constants of the three branches: 3.2096 6.0436 6.8553 1/nm
  tunnelling mass 0.2617 m0; kappa from edge mass 6.5800 1/nm
  dkappa/dE -0.1129, one-parabola value -1.0699 1/(nm eV)
  exponent 2*kappa*d = 16.048, exp(-2*kappa*d) = 1.07e-07
  second branch relative to first: 7.0e-07
neglected effects, change of exponent 2*kappa*d:
  field 2.0 MV/cm (0.40 of rough breakdown 5.0): -0.179
  image lowering 0.0998 eV (fast permittivity 4.0): -0.061
  thermal energy 0.0259 eV at 300 K: -0.015
  transverse momentum 0.359 1/nm (mass 0.19 m0): +0.100
```
